**Fitted surface embedding and core pseudopotentials at the cluster boundary**

The program embeds a model surface anion in a six-layer rock-salt slab with ion spacing `d`, and compares bare boundary charges, pseudopotentials of strength `A` and range exponent `alpha`, and a frozen-core reference. `U` and `beta` define the anion well; `Nc` and `kappa` define the explicit cation core. It asserts that the Ewald potential agrees with a direct lattice sum, that the fitted walls beat formal and fractional charges, and that the largest sampled error inside the fitting sphere is below that on it. Gaussian integrals are compared with quadrature, and the projected integrals with closed forms. Further assertions cover the fall of core penetration with `A`, its equality with the energy slope, and the closer agreement of the pseudopotential with the core-orthogonal reference. The output shows a fit error of about 1.5 × 10⁻⁶ e/d. The pair dipole is 0.95 D with bare charges, 0.19 D with pseudopotentials and 0.18 D in the reference. These values belong to an independent-electron model with round parameters, not to a particular material. They are also specific to the finite s-type basis: a larger basis with higher angular momenta shifts the dipoles by up to about 0.01 D, so their last digit is not converged.

## Check in Python

```python
"""Embedding of a surface anion in fitted point charges, and core pseudopotentials.

Result under test: wall charges fitted on a sphere reproduce the slab potential
inside it; bare +e neighbours nevertheless pull the anion's electrons too far,
while +e plus a short-range s-wave repulsion follows a core-orthogonal reference.

Lattice part: lengths in d (ion spacing), potentials in e/d.
Electron part: atomic units (bohr, hartree). Layers lie at z = 0, -1, ..., -5.
U, beta: depth and exponent of the anion well. Nc, kappa: number of cation core
electrons and inverse screening length. A, alpha: pseudopotential parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import erf, erfc
from scipy.linalg import eigh, null_space
from scipy.optimize import brentq

LAYERS, HALF, RADIUS = 6, 5, 2.5


def sign(n):
    return 1 - 2 * (np.asarray(n) % 2)


# ---------------- slab potential by a two-dimensional Ewald sum --------------
def slab_potential(points, eta=1.0):
    """Potential of the infinite slab; at an ion site its own term is left out."""
    pts = np.atleast_2d(np.asarray(points, float))
    X, Y = [g.ravel() for g in np.meshgrid(np.arange(-9, 10), np.arange(-9, 10))]
    total = np.zeros(len(pts))
    for k in range(LAYERS):
        z = pts[:, 2] + k
        r = np.sqrt((pts[:, :1] - X)**2 + (pts[:, 1:2] - Y)**2 + z[:, None]**2)
        own = r < 1e-9
        kernel = np.where(own, -2 * eta / np.sqrt(np.pi),
                          erfc(eta * r) / np.where(own, 1.0, r))
        total += kernel @ (-sign(X + Y + k))
        for mx in (-3, -1, 1, 3):
            for my in (-3, -1, 1, 3):
                g = np.pi * np.hypot(mx, my)
                f = np.pi / g * (np.exp(g*z) * erfc(g/(2*eta) + eta*z)
                                 + np.exp(-g*z) * erfc(g/(2*eta) - eta*z))
                total -= sign(k) * f * np.cos(np.pi*(mx*pts[:, 0] + my*pts[:, 1]))
    return total


def direct_potential(point, n=40):
    """Real-space sum over a finite square with half-weighted edges."""
    i = np.arange(-n, n + 1)
    w = np.where(np.abs(i) == n, 0.5, 1.0)
    X, Y = np.meshgrid(i, i)
    total = 0.0
    for k in range(LAYERS):
        r = np.sqrt((point[0]-X)**2 + (point[1]-Y)**2 + (point[2]+k)**2)
        inv = np.where(r < 1e-9, 0.0, 1 / np.where(r < 1e-9, 1.0, r))
        total += np.sum(-sign(X + Y + k) * np.outer(w, w) * inv)
    return total


probe = np.array([[0, 0, 0], [0, 0, -1], [0.3, 0.2, 0.8]], float)
ewald = slab_potential(probe)
assert np.allclose(ewald, slab_potential(probe, 1.4), atol=1e-9)
direct = np.array([direct_potential(p) for p in probe])
assert np.allclose(ewald, direct, atol=3e-5)  # finite square: corner remainder

# ---------------- finite array and fit of its wall charges -------------------
sites = np.array([(x, y, -k) for k in range(LAYERS)
                  for x in range(-HALF, HALF+1) for y in range(-HALF, HALF+1)])
formal = -sign(sites.sum(axis=1)).astype(float)
wall = np.max(np.abs(sites[:, :2]), axis=1) == HALF
orbit_of = {}
for n in np.where(wall)[0]:
    a, b = sorted(np.abs(sites[n, :2]))
    orbit_of.setdefault((int(a), int(b), int(sites[n, 2])), []).append(n)
orbits = np.zeros((len(sites), len(orbit_of)))
for col, members in enumerate(orbit_of.values()):
    orbits[members, col] = 1.0
mult = orbits.sum(axis=0)


def inverse_distance(points):
    r = np.linalg.norm(np.atleast_2d(points)[:, None, :] - sites[None], axis=2)
    return np.where(r < 1e-9, 0.0, 1 / np.where(r < 1e-9, 1.0, r))


def sphere(n):
    j = np.arange(n) + 0.5
    c, phi = 1 - 2*j/n, np.pi * (1 + 5**0.5) * j
    s = np.sqrt(1 - c*c)
    return RADIUS * np.column_stack([s*np.cos(phi), s*np.sin(phi), c])


fit_points = sphere(500)
K = inverse_distance(fit_points)
raw_error = K @ formal - slab_potential(fit_points)
design, mu = K @ orbits, 1e-10
m_fit = len(fit_points)
kkt = np.block([[design.T @ design / m_fit + mu*np.diag(mult), mult[:, None]],
                [mult[None, :], np.zeros((1, 1))]])
rhs = np.append(-design.T @ raw_error / m_fit, -formal.sum())
change = np.linalg.solve(kkt, rhs)[:-1]
fitted = formal + orbits @ change
corner = np.min(np.abs(sites[:, :2]), axis=1) == HALF
fractional = formal * np.where(corner, 0.25, np.where(wall, 0.5, 1.0))


def objective(q):
    err = K @ q - slab_potential(fit_points)
    return np.mean(err**2) + mu*np.sum((q - formal)**2), np.sqrt(np.mean(err**2))


J_raw, rms_raw = objective(formal)
J_frac, rms_frac = objective(fractional)
J_fit, rms_fit = objective(fitted)
assert abs(fitted.sum()) < 1e-7 and abs(fractional.sum()) < 1e-9
assert J_fit < J_frac and J_fit < J_raw and rms_fit < 0.1*rms_raw

rng = np.random.default_rng(4)
v = rng.normal(size=(500, 3))
inside = 0.9*RADIUS*v/np.linalg.norm(v, axis=1)[:, None]*rng.random((500, 1))**(1/3)
dense = sphere(3000)
max_in = np.max(np.abs(inverse_distance(inside) @ fitted - slab_potential(inside)))
max_on = np.max(np.abs(inverse_distance(dense) @ fitted - slab_potential(dense)))
assert max_in < max_on
site_raw = inverse_distance(probe[:2]) @ formal
site_fit = inverse_distance(probe[:2]) @ fitted
assert np.all(np.abs(site_fit - ewald[:2]) < max_on)


# ---------------- integrals over normalized s-type Gaussians -----------------
class Basis:
    def __init__(self, exponents, centres):
        self.a = np.array(exponents, float)
        self.c = np.array(centres, float).reshape(-1, 3)
        a, b = self.a[:, None], self.a[None, :]
        self.p = a + b
        self.P = (a[..., None]*self.c[:, None] + b[..., None]*self.c[None]
                  ) / self.p[..., None]
        red = a*b/self.p
        R2 = np.sum((self.c[:, None] - self.c[None])**2, axis=2)
        self.norm = (2*self.a/np.pi)**0.75
        self.S = (np.outer(self.norm, self.norm)*np.exp(-red*R2)
                  * (np.pi/self.p)**1.5)
        self.T = self.S*red*(3 - 2*red*R2)

    def coulomb(self, C, kappa=None):
        """Matrix of 1/r, or of erf(kappa r)/r, about C."""
        w = self.p if kappa is None else self.p*kappa**2/(self.p + kappa**2)
        R = np.linalg.norm(self.P - C, axis=2)
        small = R < 1e-8
        return self.S*np.where(small, 2*np.sqrt(w/np.pi),
                               erf(np.sqrt(w)*R)/np.where(small, 1.0, R))

    def gauss(self, C, g):
        R2 = np.sum((self.P - C)**2, axis=2)
        return self.S*(self.p/(self.p+g))**1.5*np.exp(-self.p*g/(self.p+g)*R2)

    def s_gauss(self, C, g):
        """Matrix of exp(-g r^2) acting only on s waves about C."""
        t, w = np.polynomial.legendre.leggauss(200)
        t, w = (t + 1)/2, w/2
        r, wr = 7*t*t, 14*t*w
        D = np.linalg.norm(self.c - C, axis=1)[:, None]
        a = self.a[:, None]
        x = 4*a*D*r
        mean = np.where(x < 1e-10, 1.0, -np.expm1(-x)/np.where(x < 1e-10, 1.0, x))
        f = self.norm[:, None]*np.exp(-a*(r - D)**2)*mean
        return 4*np.pi*(f*(wr*r*r*np.exp(-g*r*r))) @ f.T


def solve(h, S, excluded=None):
    s, V = eigh(S)
    X = V[:, s > 1e-7]/np.sqrt(s[s > 1e-7])
    if excluded is not None:
        X = X @ null_space(excluded.T @ S @ X)
    e, y = eigh(X.T @ h @ X)
    return e, X @ y


# two-centre integrals against cylindrical quadrature
test = Basis([0.5, 0.8], [[0, 0, 0], [0, 0, 1.1]])
tx, wx = np.polynomial.legendre.leggauss(180)
rho, zz = np.meshgrid(4.5*(tx+1), 9*tx, indexing="ij")
vol = 2*np.pi*rho*np.outer(4.5*wx, 9*wx)
ga = test.norm[0]*np.exp(-0.5*(rho**2 + zz**2))
gb = test.norm[1]*np.exp(-0.8*(rho**2 + (zz-1.1)**2))
C0 = np.array([0, 0, -0.7])
dist = np.sqrt(rho**2 + (zz+0.7)**2)
quad = [np.sum(vol*ga*gb*f) for f in
        (1.0, 2*0.5*0.8*(rho**2 + zz*(zz-1.1)), erf(2*dist)/dist,
         np.exp(-0.3*dist**2))]
closed = [m[0, 1] for m in (test.S, test.T, test.coulomb(C0, 2.0),
                            test.gauss(C0, 0.3))]
assert np.allclose(quad, closed, atol=1e-7)

# ---------------- free ions and pseudopotential strength ---------------------
d, U, beta, Nc, kappa, alpha = 4.0, 1.0, 0.3, 2, 2.0, 1.25
origin = np.zeros(3)
cat_exp = 0.03*2.5**np.arange(10)
ion = Basis(cat_exp, np.zeros((10, 3)))
h_point = ion.T - ion.coulomb(origin)
h_core = h_point - Nc*(ion.coulomb(origin) - ion.coulomb(origin, kappa))
e_point, v_point = solve(h_point, ion.S)
e_ion, v_ion = solve(h_core, ion.S)
assert abs(e_point[0] + 0.5) < 2e-3
w_ion = ion.s_gauss(origin, alpha)
A = brentq(lambda s: solve(h_point + s*w_ion, ion.S)[0][0] - e_ion[1], 0, 200)

# ---------------- surface anion with five boundary cations -------------------
an_exp = 0.05*2.0**np.arange(8)
exps, cents = list(an_exp), [origin]*8
for z in (-0.6, 0.6):
    for a in (0.1, 0.25, 0.6, 1.5):
        exps.append(a)
        cents.append(np.array([0, 0, z]))
n_anion = len(exps)
axes = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0], [0, -1, 0], [0, 0, -1]], float)
for u in list(axes) + [np.array([0, 0, 1.0])]:
    for a in (0.15, 0.4, 1.0):
        exps.append(a)
        cents.append(u*d/2)
slots = []
for u in axes:
    slots.append(slice(len(exps), len(exps) + 10))
    exps += list(cat_exp)
    cents += [u*d]*10
B = Basis(exps, cents)
anion_only = Basis(an_exp, np.zeros((8, 3)))
e_free = solve(anion_only.T - U*anion_only.gauss(origin, beta), anion_only.S)[0][0]

quantum = np.linalg.norm(sites, axis=1) < 1.01  # anion and its five neighbours
env_fit, env_raw = np.zeros_like(B.S), np.zeros_like(B.S)
for pos, qf, q0 in zip(sites[~quantum]*d, fitted[~quantum], formal[~quantum]):
    m = B.coulomb(pos)
    env_fit -= qf*m
    env_raw -= q0*m
well = -U*B.gauss(origin, beta)
points = -sum(B.coulomb(u*d) for u in axes)
h_bare = B.T + well + env_fit + points
w_each = [B.s_gauss(u*d, alpha) for u in axes]
for u, w, s in zip(axes, w_each, slots):  # functions on the cation are pure s
    assert np.allclose(w[:, s], B.gauss(u*d, alpha)[:, s], atol=1e-8)
w_all = sum(w_each)
h_full = h_bare - Nc*sum(B.coulomb(u*d) - B.coulomb(u*d, kappa) for u in axes)
cores = np.zeros((len(B.a), 5))
for k, s in enumerate(slots):
    cores[s, k] = v_ion[:, 0]
Zmat = B.S*B.P[:, :, 2]


def ground(h, excluded=None):
    e, c = solve(h, B.S, excluded)
    c = c[:, 0]
    return e[0], c @ Zmat @ c, c @ w_all @ c


E_bare, z_bare, w_bare = ground(h_bare)
E_pp, z_pp, w_pp = ground(h_bare + A*w_all)
E_ref, z_ref, _ = ground(h_full, cores)
E_one, z_one, w_one = ground(h_bare + A*sum(w_each[:4]))
E_raw = ground(h_bare + A*w_all + env_raw - env_fit)[0]
assert E_bare < E_ref and z_bare < z_ref
assert abs(E_pp - E_ref) < 0.4*abs(E_bare - E_ref)
assert abs(z_pp - z_ref) < 0.4*abs(z_bare - z_ref)
assert z_one < z_pp

# penetration falls with A, and equals the slope of the energy
factors = [0, 0.25, 0.5, 1, 2, 4]
scan = [ground(h_bare + f*A*w_all) for f in factors]
assert np.all(np.diff([s[2] for s in scan]) < 0)
step = 0.01*A
slope = (ground(h_bare + (A+step)*w_all)[0]
         - ground(h_bare + (A-step)*w_all)[0])/(2*step)
assert abs(slope - w_pp) < 1e-2*w_pp + 1e-8  # finite-difference error

# a basis on the anion alone hides much of the penetration
c_slice = slice(0, n_anion)
e_c, v_c = solve(h_bare[c_slice, c_slice], B.S[c_slice, c_slice])
w_compact = v_c[:, 0] @ w_all[c_slice, c_slice] @ v_c[:, 0]
z_compact = v_c[:, 0] @ Zmat[c_slice, c_slice] @ v_c[:, 0]
assert e_c[0] > E_bare and w_compact < w_bare

# hydrogenic trial state on the subsurface charge
trial = np.zeros(len(B.a))
trial[slots[4]] = v_point[:, 0]
others = (np.linalg.norm(sites, axis=1) > 0.1) & (
    np.linalg.norm(sites - axes[4], axis=1) > 0.1)
U_rest = -np.sum(fitted[others]/np.linalg.norm(sites[others] - axes[4], axis=1))/d
E_trial = trial @ h_bare @ trial
assert E_bare <= E_trial
assert abs(trial @ (h_bare - well) @ trial - (-0.5 + U_rest)) < 6e-3  # penetration
trap2 = -0.5*2**2 + (2*(-ewald[1]) - 1)/d
assert abs(U_rest - (-ewald[1] - 1)/d) < max_on/d

# ---------------- output ------------------------------------------------------
hartree = sc.physical_constants["Hartree energy in eV"][0]
bohr = sc.physical_constants["Bohr radius"][0]
debye = sc.e*bohr*sc.c/1e-21
print(f"Layers {LAYERS}, array ions {len(sites)}, wall ions {wall.sum()}")
print(f"Fit unknowns {len(mult)}, fit points {m_fit}, radius {RADIUS} d")
print(f"Penalty mu {mu:.0e} 1/d^2")
print(f"Slab potential, surface anion: {ewald[0]:.6f} e/d")
print(f"  same, direct sum: {direct[0]:.6f} e/d")
print(f"  same, unfitted array: {site_raw[0]:.6f} e/d")
print(f"  same, fitted array: {site_fit[0]:.6f} e/d")
print(f"Slab potential, subsurface cation: {ewald[1]:.6f} e/d")
print(f"  same, fitted array: {site_fit[1]:.6f} e/d")
print(f"Rms error on sphere, unfitted: {rms_raw:.3e} e/d")
print(f"Rms error on sphere, half/quarter walls: {rms_frac:.3e} e/d")
print(f"Rms error on sphere, fitted: {rms_fit:.3e} e/d")
print(f"Largest fitted error on sphere: {max_on:.3e} e/d")
print(f"Largest fitted error inside: {max_in:.3e} e/d")
print(f"Wall charges from {fitted[wall].min():.3f} to {fitted[wall].max():.3f} e")
print(f"Spacing d {d} bohr; anion well U {U} hartree, beta {beta} bohr^-2")
print(f"Cation Nc {Nc}, kappa {kappa} bohr^-1; alpha {alpha} bohr^-2")
print(f"Basis functions {len(B.a)}, on or near anion {n_anion}")
print(f"Free anion level: {e_free:.5f} hartree")
print(f"Free cation core level: {e_ion[0]:.5f} hartree")
print(f"Free cation valence level: {e_ion[1]:.5f} hartree")
print(f"Bare-charge lowest level: {e_point[0]:.5f} hartree")
print(f"Fitted pseudopotential strength A: {A:.5f} hartree")
print(f"Lattice repulsion at subsurface charge: {U_rest:.5f} hartree")
print(f"Hydrogenic trial energy there: {E_trial:.5f} hartree")
print(f"Trap estimate for Z=1: {-0.5 + U_rest:.5f} hartree")
print(f"Trap estimate for Z=2, same d: {trap2:.5f} hartree")
for name, E, z in (("bare charges", E_bare, z_bare),
                   ("pseudopotentials", E_pp, z_pp),
                   ("frozen-core reference", E_ref, z_ref),
                   ("only subsurface bare", E_one, z_one),
                   ("bare, anion basis only", e_c[0], z_compact)):
    print(f"{name}: level {E:.5f} hartree, mean z {z:.5f} bohr")
print(f"Level, pseudopotentials, unfitted array: {E_raw:.5f} hartree")
print(f"Level error, bare: {(E_bare-E_ref)*hartree:.3f} eV")
print(f"Level error, pseudopotentials: {(E_pp-E_ref)*hartree:.3f} eV")
for name, z in (("bare", z_bare), ("pseudopotentials", z_pp), ("reference", z_ref)):
    print(f"Pair dipole along z, {name}: {-2*z:.4f} e bohr = {-2*z*debye:.3f} D")
print(f"Penetration <w>, bare, anion basis only: {w_compact:.6f}")
for f, s in zip(factors, scan):
    print(f"Penetration <w> at {f} A: {s[2]:.6f}; level {s[0]:.5f} hartree")
print(f"Slope dE/dA at A by differences: {slope:.6f}")
print("ALL CHECKS PASSED")
```

Output:

```
Layers 6, array ions 726, wall ions 240
Fit unknowns 36, fit points 500, radius 2.5 d
Penalty mu 1e-10 1/d^2
Slab potential, surface anion: 1.681554 e/d
  same, direct sum: 1.681554 e/d
  same, unfitted array: 1.669890 e/d
  same, fitted array: 1.681554 e/d
Slab potential, subsurface cation: -1.748338 e/d
  same, fitted array: -1.748338 e/d
Rms error on sphere, unfitted: 1.292e-02 e/d
Rms error on sphere, half/quarter walls: 3.968e-04 e/d
Rms error on sphere, fitted: 1.452e-06 e/d
Largest fitted error on sphere: 4.294e-06 e/d
Largest fitted error inside: 2.231e-06 e/d
Wall charges from -1.052 to 1.086 e
Spacing d 4.0 bohr; anion well U 1.0 hartree, beta 0.3 bohr^-2
Cation Nc 2, kappa 2.0 bohr^-1; alpha 1.25 bohr^-2
Basis functions 84, on or near anion 16
Free anion level: -0.14927 hartree
Free cation core level: -1.27429 hartree
Free cation valence level: -0.17877 hartree
Bare-charge lowest level: -0.49998 hartree
Fitted pseudopotential strength A: 9.53390 hartree
Lattice repulsion at subsurface charge: 0.18708 hartree
Hydrogenic trial energy there: -0.33773 hartree
Trap estimate for Z=1: -0.31292 hartree
Trap estimate for Z=2, same d: -1.37583 hartree
bare charges: level -0.58270 hartree, mean z -0.18655 bohr
pseudopotentials: level -0.54366 hartree, mean z -0.03672 bohr
frozen-core reference: level -0.53962 hartree, mean z -0.03515 bohr
only subsurface bare: level -0.55273 hartree, mean z -0.27932 bohr
bare, anion basis only: level -0.56599 hartree, mean z -0.10841 bohr
Level, pseudopotentials, unfitted array: -0.54075 hartree
Level error, bare: -1.172 eV
Level error, pseudopotentials: -0.110 eV
Pair dipole along z, bare: 0.3731 e bohr = 0.948 D
Pair dipole along z, pseudopotentials: 0.0734 e bohr = 0.187 D
Pair dipole along z, reference: 0.0703 e bohr = 0.179 D
Penetration <w>, bare, anion basis only: 0.005560
Penetration <w> at 0 A: 0.034428; level -0.58270 hartree
Penetration <w> at 0.25 A: 0.003974; level -0.55581 hartree
Penetration <w> at 0.5 A: 0.001817; level -0.54955 hartree
Penetration <w> at 1 A: 0.000886; level -0.54366 hartree
Penetration <w> at 2 A: 0.000462; level -0.53770 hartree
Penetration <w> at 4 A: 0.000249; level -0.53136 hartree
Slope dE/dA at A by differences: 0.000886
ALL CHECKS PASSED
```
